# Minimum width for binding in a well with unequal barriers

An epitaxial layer of a semiconductor lies between two thick layers whose conduction-band edges are higher, by different amounts. Let $x$ be the growth direction. In the effective-mass description one conduction electron moves in the potential

$$V(x)=\begin{cases}V_1, & x<0\\ 0, & 0<x<a\\ V_2, & x>a\end{cases}\qquad 0<V_1<V_2 .$$

Both barriers are treated as infinitely thick, and energies are measured from the well bottom. Atomic units are used in the algebra ($\hbar=1$, electron mass $=1$), so $m$ is the effective mass in units of the electron mass. Until part (g) it is the same in all three layers. Motion parallel to the layers then adds the same kinetic energy everywhere and separates off, leaving

$$-\frac{1}{2m}\psi''+V(x)\psi=E\psi ,$$

with $\psi$ and $\psi'$ continuous. A bound state is a nonzero solution with finite $\int|\psi|^2dx$. It is bound along $x$ and remains free to move in the plane. Since the equation is real, $\psi$ may be taken real.

## (a) At which energies could a bound state lie?

**Solution.** Consider first $E\ge V_1$. On the left the equation is $\psi''=-2m(E-V_1)\psi$.

- If $E=V_1$, then $\psi=A+Bx$ for $x<0$. Its square has a finite integral over the half-line only if $A=B=0$.
- If $E>V_1$, then $\psi=C\cos(qx+\varphi)$ with $q=\sqrt{2m(E-V_1)}$. This does not decay, so $C=0$.

In both cases $\psi(0)=\psi'(0)=0$. A second-order equation with these starting values has the solution $\psi=0$ everywhere, so there is no bound state.

Now consider $E\le 0$. The decaying solution on the left is $\psi=e^{\kappa_1x}$ with $\kappa_1=\sqrt{2m(V_1-E)}$, so $\psi(0)>0$ and $\psi'(0)>0$. In the well $\psi''=2m|E|\psi\ge0$ as long as $\psi>0$. The slope therefore cannot fall, $\psi$ keeps growing, and $\psi'(a)/\psi(a)>0$. A decaying tail on the right has a negative ratio $\psi'/\psi$, so the two cannot be joined.

Any bound state must satisfy $0<E<V_1$. The lower barrier sets the upper limit because an electron with more energy than $V_1$ can escape to the left, however high $V_2$ is.

## (b) Find the condition that fixes the bound energies.

**Solution.** For $0<E<V_1$ define

$$k=\sqrt{2mE},\qquad \kappa_1=\sqrt{2m(V_1-E)},\qquad \kappa_2=\sqrt{2m(V_2-E)} .$$

The solution decays as $e^{\kappa_1x}$ on the left and as $e^{-\kappa_2x}$ on the right. In the well it can be written as $\psi=C\cos(kx-\delta)$, where $\psi'=-Ck\sin(kx-\delta)$.

At $x=0$ the well function has $\psi=C\cos\delta$ and $\psi'=Ck\sin\delta$. Equating $\psi'/\psi$ on the two sides gives

$$k\tan\delta=\kappa_1 .$$

Here $\cos\delta\neq0$, because the left solution does not vanish at $x=0$. Adding $\pi$ to $\delta$ merely changes the sign of $C$, so we may choose $\delta=\arctan(\kappa_1/k)$, between $0$ and $\pi/2$.

At $x=a$ the same comparison gives $-k\tan(ka-\delta)=-\kappa_2$, hence $ka-\delta=\arctan(\kappa_2/k)+n\pi$ with integer $n$. Therefore

$$ka=\arctan\frac{\kappa_1}{k}+\arctan\frac{\kappa_2}{k}+n\pi,\qquad n=0,1,2,\dots$$

Negative $n$ is excluded: the two arctangents add to less than $\pi$, so the right side would be negative while $ka>0$. Conversely, each solution of this condition gives a function that decays on both sides and is joined smoothly, which is a bound state.

## (c) For which widths does a bound state exist?

**Solution.** Instead of solving for the energy at a given width, solve for the width at a given energy:

$$a_n(E)=\frac{1}{k}\left[\arctan\frac{\kappa_1}{k}+\arctan\frac{\kappa_2}{k}+n\pi\right].$$

The ratios in it are

$$\frac{\kappa_1}{k}=\sqrt{\frac{V_1}{E}-1},\qquad \frac{\kappa_2}{k}=\sqrt{\frac{V_2}{E}-1}.$$

Both fall strictly as $E$ rises, and so do their arctangents. The factor $1/k$ falls as well. A product of two positive, strictly falling functions is strictly falling, so $a_n(E)$ is strictly falling.

As $E\to0$ the bracket tends to $(n+1)\pi$ while $1/k\to\infty$, so $a_n\to\infty$. As $E\to V_1$ we have $\kappa_1\to0$ and

$$k\to k_1=\sqrt{2mV_1},\qquad \frac{\kappa_2}{k}\to\sqrt{\frac{V_2-V_1}{V_1}} .$$

For $n=0$ the width therefore runs continuously, once, from infinity down to

$$\boxed{a_c=\frac{1}{k_1}\arctan\sqrt{\frac{V_2-V_1}{V_1}}}$$

without reaching it, since $E=V_1$ is not allowed. Each $a>a_c$ belongs to one energy of the $n=0$ branch, and no $a\le a_c$ belongs to any. The branches with $n\ge1$ need larger widths still, because $a_n(E)=a_0(E)+n\pi/k$. Hence a bound state exists if and only if $a>a_c$. The state labelled $n$ exists if and only if $a>a_c+n\pi/k_1$.

**Why there is a threshold.** As the level approaches $V_1$, its left tail becomes flat: $\psi'/\psi=\kappa_1\to0$. On the right the wavefunction must still leave the well with the negative ratio $-\kappa_2$. The well has to bend a horizontal curve down to that slope, and at wavevector $k_1$ this takes the phase $\arctan(\kappa_2/k_1)$. A narrower well cannot supply it.

**Equal barriers.** If $V_2\to V_1$ at fixed $V_1$, no downward slope is needed and $a_c\to0$. For $V_2=V_1$ the argument above holds unchanged with $a_c=0$, so a symmetric well binds at every width.

**Hard wall on the right.** If $V_2\to\infty$ at fixed $V_1$, the arctangent tends to $\pi/2$ and $a_c\to\pi/(2k_1)$. For finite $V_2$ the threshold lies below this value, so a well at least this wide binds whatever finite $V_2$ is chosen.

## (d) Evaluate the threshold for a GaAs-like layer, and examine a layer 20 Å wide.

Take $V_1=0.080$ eV, $V_2=0.240$ eV and $m=0.067$. These are rough values for conduction electrons in GaAs between AlGaAs barriers of low and higher aluminium content.

**Solution.** With $V_1$ converted to atomic units and the wavevector converted back, $k_1=\sqrt{2mV_1}=0.03751$ Å$^{-1}$. The barrier ratio gives

$$\sqrt{\frac{0.240-0.080}{0.080}}=\sqrt2=1.4142,\qquad \arctan1.4142=0.9553,$$

$$a_c=\frac{0.9553}{0.03751\ \text{Å}^{-1}}=25.47\ \text{Å}=2.547\ \text{nm}.$$

The second state needs a further $\pi/k_1$ and appears above 109.2 Å. The hard-wall limit is 41.88 Å.

The threshold can be tested without the matching condition. The Schrödinger equation was put on a grid of spacing about 1 bohr, with barriers 3000 and then 6000 bohr long on each side, ended by hard walls. The width at which the lowest level crosses $V_1$ was found for each length. A left barrier of length $L$ replaces the flat threshold function by a straight line that vanishes at the wall, with $\psi'/\psi=1/L$ at the well, so the leading error is proportional to $1/L$. Removing it with the two lengths gives 25.47 Å, in agreement with the formula.

A 20 Å layer supplies a phase of only $0.03751\times20=0.750$ at energy $V_1$, less than the required 0.9553, so it has no bound state. In the longer box its lowest level lies about $5\times10^{-5}$ eV above $V_1$. That is consistent with the result, although the proof of absence is the argument in (c), since hard walls raise the levels.

Now lower the right barrier to 0.080 eV, keeping the width, the mass and the left barrier fixed. The same layer binds an electron by 0.0095 eV. Raising one barrier, which might seem to improve confinement, removes the state.

## (e) How does the binding energy grow just above the threshold?

**Solution.** Let $\Delta=a-a_c$ and expand the $n=0$ condition for small $\kappa_1$. From the definitions $k^2+\kappa_1^2=k_1^2$, so

$$k=k_1-\frac{\kappa_1^2}{2k_1}+\dots,\qquad \arctan\frac{\kappa_1}{k}=\arcsin\frac{\kappa_1}{k_1}=\frac{\kappa_1}{k_1}+O(\kappa_1^3).$$

With $k_2=\sqrt{2mV_2}$ we also have $k^2+\kappa_2^2=k_2^2$, so $\arctan(\kappa_2/k)=\arccos(k/k_2)$. Its derivative with respect to $k$ is $-1/\sqrt{k_2^2-k^2}=-1/\kappa_2$. At $k=k_1$ its value is $k_1a_c$. Writing $\kappa_{2c}$ for $\kappa_2$ at $E=V_1$ and using the change $-\kappa_1^2/(2k_1)$ in $k$,

$$\arctan\frac{\kappa_2}{k}=k_1a_c+\frac{\kappa_1^2}{2k_1\kappa_{2c}}+\dots$$

Insert these expansions into $ka=\arctan(\kappa_1/k)+\arctan(\kappa_2/k)$:

$$k_1a-\frac{\kappa_1^2a}{2k_1}=\frac{\kappa_1}{k_1}+k_1a_c+\frac{\kappa_1^2}{2k_1\kappa_{2c}} .$$

Collect the terms and multiply by $k_1$:

$$k_1^2\Delta=\kappa_1+\frac{\kappa_1^2}{2}\left(a+\frac{1}{\kappa_{2c}}\right).$$

To leading order $\kappa_1=k_1^2\Delta$. The binding energy is $V_1-E=\kappa_1^2/(2m)$, and $k_1^2/(2m)=V_1$, so

$$V_1-E\simeq\frac{k_1^4\Delta^2}{2m}=V_1(k_1\Delta)^2 .$$

The binding starts quadratically, while the decay length $1/\kappa_1\simeq1/(k_1^2\Delta)$ diverges at threshold. At this order $V_2$ enters through $a_c$ alone. The law requires the second-order term to be small compared with the first, that is

$$\tfrac12k_1^2\Delta\left(a_c+\frac1{\kappa_{2c}}\right)\ll1 ,$$

where $a$ has been replaced by $a_c$, a change of higher order.

## (f) Find the bound state of a 40 Å layer and the place where its electron sits.

**Solution.** Solving the condition of (b) numerically gives

$$k=0.03477,\qquad \kappa_1=0.01407,\qquad \kappa_2=0.05488\quad(\text{Å}^{-1}).$$

The phases agree: $ka=1.3907$, and the arctangents are $0.3846+1.0061=1.3907$. Since $E/V_1=k^2/k_1^2$,

$$E=0.080\left(\frac{0.03477}{0.03751}\right)^2=0.0687\ \text{eV},$$

and the binding energy is 0.0113 eV. The onset law would give $0.080\,(0.03751\times14.53)^2=0.0238$ eV, about twice as much. Its condition is not met: with $1/\kappa_{2c}=1/(1.4142\,k_1)=18.9$ Å, the quantity that should be small is 0.45.

For the probabilities, integrate $\psi^2$ in each region. In the well,

$$C^2\int_0^a\cos^2(kx-\delta)\,dx=\frac{C^2}{2}\left[a+\frac{\sin2\delta+\sin2(ka-\delta)}{2k}\right].$$

From $\tan\delta=\kappa_1/k$ follows

$$\sin2\delta=\frac{2\tan\delta}{1+\tan^2\delta}=\frac{2k\kappa_1}{k_1^2},\qquad \cos^2\delta=\frac{k^2}{k_1^2}.$$

Likewise $\sin2(ka-\delta)=2k\kappa_2/k_2^2$ and $\cos^2(ka-\delta)=k^2/k_2^2$. The well integral is thus $\frac{C^2}{2}\left[a+\kappa_1/k_1^2+\kappa_2/k_2^2\right]$.

The left tail contributes $\psi(0)^2/(2\kappa_1)=\frac{C^2}{2}\,k^2/(k_1^2\kappa_1)$, and the right tail has the same form with index 2. On the left, the tail and the matching well term combine to

$$\frac{\kappa_1}{k_1^2}+\frac{k^2}{k_1^2\kappa_1}=\frac{\kappa_1^2+k^2}{k_1^2\kappa_1}=\frac1{\kappa_1},$$

and similarly on the right. The total is $C^2S/2$ with $S=a+1/\kappa_1+1/\kappa_2$. Dividing the tails by it gives

$$P_{\rm left}=\frac{E/V_1}{\kappa_1S},\qquad P_{\rm right}=\frac{E/V_2}{\kappa_2S}.$$

Here $S=40+71.1+18.2=129.3$ Å. The electron is in the low barrier with probability 0.47, in the well with 0.49 and in the high barrier with 0.04. As $a\to a_c$ from above, $\kappa_1S\to1$ and $E\to V_1$, so $P_{\rm left}\to1$: at threshold the state dissolves into the low barrier.

A 40 Å layer is also narrower than the hard-wall limit of 41.88 Å. In the model, with $V_1$, $m$ and the width held fixed, a sufficiently high right barrier would therefore remove this state too. Setting $a_c=a$ in (c) shows how high: $V_2=V_1/\cos^2(k_1a)\approx16$ eV. This is far above any semiconductor band offset and outside the effective-mass description, so it is not a practical way to lose the state.

## (g) Allow different masses, and judge the result for real layers.

**Solution.** Let the masses be $m_L$, $m_w$ and $m_R$ in the left barrier, well and right barrier, and take an electron with no in-plane wavevector. We match $\psi$ and $\psi'/m$, the usual rule for GaAs/AlGaAs, which conserves the probability current. It is a modelling choice and not the only current-conserving rule: requiring $\psi'/\psi$ to be continuous instead would, with the masses used below, raise the threshold to 27.3 Å rather than lower it. Each of $k$, $\kappa_1$ and $\kappa_2$ now contains the mass of its own layer, and the arguments $\kappa_1/k$ and $\kappa_2/k$ of the arctangents in (b) acquire the positive constant factors $m_w/m_L$ and $m_w/m_R$. Each argument still falls with energy, so the reasoning of (c) survives.

At $E=V_1$ the left slope is zero whatever $m_L$ is, so $m_L$ drops out. With $k_w=\sqrt{2m_wV_1}$, matching on the right gives

$$\frac{k_w}{m_w}\tan(k_wa_c)=\frac{\sqrt{2m_R(V_2-V_1)}}{m_R},$$

$$a_c=\frac{1}{\sqrt{2m_wV_1}}\arctan\sqrt{\frac{m_w(V_2-V_1)}{m_RV_1}} .$$

For rough masses $m_w=0.067$ and $m_R=0.090$ the square root is $\sqrt{(0.067/0.090)\times2}=1.22$, and the threshold falls from 25.5 to 23.6 Å. With $m_L=0.075$ as well, the binding of the 40 Å layer rises from 0.0113 to 0.0140 eV.

The mass also varies with energy. A simple first-order model multiplies each band-edge mass by $1+(E-V)/E_g$, with $V$ the local band edge and $E_g$ the local gap. Rough gaps of 1.4 eV in the well and 1.8 eV in the high barrier give masses 0.0708 and 0.0820 at $E=V_1$, and a threshold of 23.9 Å.

**Comparison with real layers.** A GaAs monolayer is roughly 2.8 Å thick, so the threshold is eight to nine monolayers. The envelope description is an approximation at that thickness, and its own error is not estimated here. The band offset matters too: in the equal-mass formula, changing $V_1$ by 10% at fixed $V_2$ moves $a_c$ from 25.5 Å to 27.9 Å (lower $V_1$) or 23.4 Å (higher $V_1$). With the mass corrections included, the model puts the threshold at about 24 Å, and a 10% error in $V_1$ alone makes this uncertain by about 2 Å. In a 40 Å layer with equal masses, one monolayer less or more changes the binding from 0.0113 to 0.0083 or 0.0142 eV, about a quarter either way; with the unequal masses it changes from 0.0140 to 0.0110 or 0.0171 eV.

Three further effects limit what "bound" means in a device:

- **Temperature.** The thermal energy at 300 K is 0.026 eV, about twice the binding of the 40 Å layer (2.3 times the equal-mass value, 1.8 times the value with unequal masses). The level exists, but it does not hold electrons firmly at room temperature.
- **Coulomb attraction.** With a rough relative permittivity $\varepsilon=13$, the hydrogen-like binding to a donor, $m/(2\varepsilon^2)$ in atomic units, is 0.0054 eV. Close to threshold this exceeds the binding by the well, and a donor can hold an electron below $V_1$ even where the layer alone cannot.
- **Electric field.** In the equal-mass model the potential drop over the 71.1 Å decay length equals the binding energy at a field of 15.8 kV/cm. The depletion region of a junction can have a larger field. A uniform field extending through the barriers lowers the potential without limit on one side, so the level becomes a resonance, and a sharp threshold no longer exists. The direction matters. If the low barrier is tilted down, the equal-mass 40 Å level escapes by tunnelling in about 20 ns at 1.6 kV/cm, 10 ps at 4 kV/cm and 0.2 ps at 15.8 kV/cm, so "weak" means well below that scale. If the high barrier is tilted down, tunnelling at 15.8 kV/cm is negligible in this model, and the raised low barrier then confines a long-lived level even at the 20 Å layer.

The critical width is thus a guide for undoped layers in weak fields at low temperature, with the offsets known and with barriers much thicker than the decay lengths of the state. The last condition becomes harder to meet near threshold, where $1/\kappa_1$ diverges. Under those conditions a designer who needs a bound level in a thin layer can widen it beyond $a_c$ or bring the higher barrier down towards the lower one.

## Computed results

```
INPUTS (rough values, GaAs between AlGaAs barriers)
low barrier V1: 0.080 eV
high barrier V2: 0.240 eV
uniform mass: 0.067 electron masses
THRESHOLD
wavevector k1 at energy V1: 0.03751 1/angstrom
sqrt((V2-V1)/V1): 1.4142
its arctangent: 0.9553 rad
critical width: 25.47 angstrom
critical width, converted: 2.547 nm
critical width from box levels: 25.47 angstrom
hard-wall limit of critical width: 41.88 angstrom
width where second state appears: 109.23 angstrom
THIN LAYER
width: 20.0 angstrom
lowest box level minus V1, barriers V1 and V2: 0.0000515 eV
binding with both barriers V1: 0.00951 eV
WORKING LAYER
width: 40.0 angstrom
wavevector k: 0.03477 1/angstrom
decay constant kappa1: 0.01407 1/angstrom
decay constant kappa2: 0.05488 1/angstrom
arctan(kappa1/k): 0.3846 rad
arctan(kappa2/k): 1.0061 rad
phase k*a: 1.3907 rad
energy above well bottom: 0.06874 eV
binding below V1: 0.01126 eV
binding from quadratic onset law: 0.02376 eV
decay length in low barrier: 71.1 angstrom
probability in low barrier: 0.472
probability in well: 0.487
probability in high barrier: 0.040
NEGLECTED EFFECTS
rough mass in low barrier: 0.075 electron masses
rough mass in high barrier: 0.090 electron masses
critical width, unequal masses: 23.58 angstrom
working-layer binding, unequal masses: 0.01404 eV
rough gap of well: 1.4 eV
rough gap of high barrier: 1.8 eV
well mass at energy V1: 0.0708 electron masses
high-barrier mass at energy V1: 0.0820 electron masses
critical width, these masses: 23.87 angstrom
critical width, V1 lower by 10%: 27.85 angstrom
critical width, V1 higher by 10%: 23.40 angstrom
rough monolayer thickness: 2.8 angstrom
binding, one monolayer thinner: 0.00831 eV
binding, one monolayer thicker: 0.01424 eV
thermal energy at 300 K: 0.0259 eV
rough relative permittivity: 13
Coulomb scale (donor Rydberg): 0.00539 eV
field with drop = binding over decay length: 15.8 kV/cm
```
